**Winterbottom construction: a Wulff shape cut by a substrate**

At fixed volume V, a supported crystal of least surface energy is its Wulff shape cut at the signed distance λΔ from the centre. Here Δ is the interface energy minus the bare-substrate energy, λ is the factor that scales the free facet distances, and w is the volume of the cut shape in energy space. The program asserts that direct searches over facet distances, for Δ = 0.3 and −0.4 J/m², reproduce the predicted shapes and the minimum energy 3w^(1/3)V^(2/3). It also asserts that random polyhedra and re-entrant blocks do not fall below this bound, and that a numerical volume-matching map gives a surface integral between the bound and the energy of each test block. Young's law, wetting, the nucleation barrier and the capillary slope are asserted separately. For a 500 nm³ silicon crystal with rough model parameters, the output gives a height of 6.7 nm and a width of 10.9 nm. In the same continuum model of faceted nuclei, the nucleation barrier is 0.67 times that of a free crystal at equal driving force. This ratio is not a prediction for real silicon nucleation at 900 K: with these energies even a nucleus of about 10 atoms, too small to have facets, still has a barrier of about 50 kT. Of the neglected effects that are sized, hydrogen adsorption changes the energy most, by about 10 %, at the assumed binding of 1.0 eV per H atom, with one site per atom of the unreconstructed surfaces and adsorbate vibrations left out. This ranking depends on the binding: at 0.85 eV the change is only 2.7 %, slightly below the 2.9 % of the trial edge energy, and at 1.1 eV it is about 18 %.

## Numerical check

```python
"""Winterbottom construction.
Result under test: at fixed volume V a crystal on a flat substrate minimises
    E = sum(gamma * free area) + delta * contact area
when it is a scaled copy of the Wulff shape cut by the plane z = -delta, and
    E_min = 3 * w**(1/3) * V**(2/3),   w = volume of the cut shape.
gamma: surface energy (J/m2); delta = interface energy - bare substrate energy;
z points from the substrate into the crystal; the Wulff centre is the origin.
Shapes in "energy space" have coordinates in J/m2; the factor lam (nm per J/m2)
turns them into real lengths.
"""
import itertools
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.optimize import minimize, minimize_scalar
from scipy.spatial import ConvexHull, HalfspaceIntersection

rng = np.random.default_rng(7)
EV_NM2 = 1e-18 / sc.e                 # 1 J/m2 in eV/nm2


def family(hkl):
    """All unit normals equivalent to hkl under cubic symmetry."""
    out = set()
    for perm in itertools.permutations(hkl):
        for signs in itertools.product((1, -1), repeat=3):
            out.add(tuple(s * p for s, p in zip(signs, perm)))
    normals = np.array(sorted(out), float)
    return normals / np.linalg.norm(normals, axis=1)[:, None]


def vertices(normals, dist, inner):
    hs = HalfspaceIntersection(np.column_stack([normals, -dist]),
                               np.array(inner, float))
    return np.unique(np.round(hs.intersections, 12) + 0.0, axis=0)


def shapes(gammas, delta, rot=np.eye(3)):
    """Vertices of the free and the cut Wulff shape, and the planes used."""
    normals = np.vstack([family(k) for k in gammas]) @ rot.T
    dist = np.concatenate([np.full(len(family(k)), g)
                           for k, g in gammas.items()])
    free = vertices(normals, dist, (0, 0, 0))
    low = min(delta, -free[:, 2].min())
    normals = np.vstack([normals, [0, 0, -1]])
    dist = np.append(dist, delta)
    cut = vertices(normals, dist, (0, 0, (free[:, 2].max() - low) / 2))
    return free, cut, normals, dist


def energy(verts, free, delta):
    """Energy, volume, contact area of a convex body, facet by facet.
    A free facet of any orientation costs the support function of the free
    Wulff shape, which is the least cost that faceting can reach."""
    hull = ConvexHull(verts)
    tri = verts[hull.simplices]
    area = 0.5 * np.linalg.norm(np.cross(tri[:, 1] - tri[:, 0],
                                         tri[:, 2] - tri[:, 0]), axis=1)
    n = hull.equations[:, :3]
    cost = (n @ free.T).max(axis=1)
    contact = n[:, 2] < -1 + 1e-10
    cost[contact] = delta
    return area @ cost, hull.volume, area[contact].sum()


# ---------------- parameters of the example (rough, round) ----------------
g111, g100 = 1.2, 1.3
g_int, g_sub = 0.8, 0.5
delta = g_int - g_sub
gam = {(1, 0, 0): g100, (1, 1, 1): g111}
vol = 500.0                           # nm3
T, p_torr = 900.0, 0.5
free, cut, planes, dists = shapes(gam, delta)
w0 = ConvexHull(free).volume
w = ConvexHull(cut).volume
for hkl, g in gam.items():            # both families really bound the shape
    assert np.allclose((family(hkl) @ free.T).max(axis=1), g, atol=1e-10)

# ---------------- closed volume from horizontal sections ----------------
s = math.sqrt(3) * g111


def section(z):
    r = s - abs(z)
    return 2 * r**2 - 4 * max(r - g100, 0)**2


w_closed = (2 / 3 * (2 * s**3 - (s - g100)**3 - (s - delta)**3)
            - 4 / 3 * (2 * (s - g100)**3 - (s - g100 - delta)**3))
w_quad = quad(section, -delta, g100, points=[0, s - g100])[0]
assert abs(w_closed / w - 1) < 1e-9 and abs(w_quad / w - 1) < 1e-7

# ---------------- minimum energy from explicit facet areas ----------------
e_cut, _, a_cut = energy(cut, free, delta)
assert abs(e_cut / (3 * w) - 1) < 1e-9
assert abs(a_cut / section(-delta) - 1) < 1e-9


# ---------------- direct search over facet distances ----------------
def search(dlt, start):
    """Minimise E/V^(2/3) with the substrate at z=0 and the top at z=1."""
    n_all = np.vstack([family((1, 0, 0)), family((1, 1, 1))])
    n_all = n_all[n_all[:, 2] > -0.99]
    if len(start) == 2:
        n_all = n_all[n_all[:, 2] > -0.1]
    normals = np.vstack([n_all, [0, 0, -1]])

    def objective(p):
        d = []
        for n in n_all:
            if n[2] > 0.99:
                d.append(1.0)
            elif abs(n[2]) < 0.1:
                d.append(p[0])
            else:
                d.append(p[1] if n[2] > 0 else p[2])
        body = vertices(normals, np.array(d + [0.0]), (0, 0, 0.3))
        e, v, _ = energy(body, free, dlt)
        return e / v**(2 / 3)

    res = minimize(objective, start, method="Nelder-Mead",
                   options=dict(xatol=1e-7, fatol=1e-12, maxiter=600))
    return res.x, res.fun


found, e_found = search(delta, [0.9, 0.8, 0.7])
predicted = np.array([g100, g111 + delta / math.sqrt(3),
                      g111 - delta / math.sqrt(3)]) / (g100 + delta)
assert np.allclose(found, predicted, atol=2e-4)
assert abs(e_found / (3 * w**(1 / 3)) - 1) < 1e-7
d_neg = -0.4
found_neg, e_neg = search(d_neg, [1.3, 1.0])
pred_neg = np.array([g100, g111 + d_neg / math.sqrt(3)]) / (g100 + d_neg)
w_neg = ConvexHull(shapes(gam, d_neg)[1]).volume
assert np.allclose(found_neg, pred_neg, atol=2e-4)
assert abs(e_neg / (3 * w_neg**(1 / 3)) - 1) < 1e-7

# ---------------- random polyhedra never beat the bound ----------------
worst = {}
for dlt in (d_neg, delta, 1.5):       # centre outside, inside, detached
    body = shapes(gam, dlt)[1]
    w_d = ConvexHull(body).volume
    body = body - [0, 0, body[:, 2].min()]
    on_base = body[:, 2] < 1e-9
    ratios = []
    for _ in range(250):
        trial = body * rng.uniform(0.7, 1.4, 3)
        trial = trial + rng.choice([0.01, 0.1, 0.4]) * rng.normal(
            size=body.shape)
        trial[:, 2] = np.where(on_base, 0.0, np.abs(trial[:, 2]) + 1e-3)
        e, v, _ = energy(trial, free, dlt)
        ratios.append(e / (3 * w_d**(1 / 3) * v**(2 / 3)))
    worst[dlt] = min(ratios)
    assert worst[dlt] > 1 - 1e-9

# re-entrant bodies: a smaller block standing on a larger one
for _ in range(300):
    a, h1, h2 = rng.uniform(0.3, 3, 3)
    b = a * rng.uniform(0.1, 0.95)
    e = g100 * (a * a + 4 * a * h1 + 4 * b * h2) + delta * a * a
    assert e > 3 * w**(1 / 3) * (a * a * h1 + b * b * h2)**(2 / 3)


# ---------------- triangular volume-matching map, block -> cut shape -------
def chord(x, y):
    top = np.minimum(g100, s - np.abs(x) - np.abs(y))
    return np.where(top > 0, top + np.minimum(top, delta), 0.0)


grid = np.linspace(-g100, g100, 1601)
slices = trapezoid(chord(grid[:, None], grid[None, :]), grid, axis=1)
cdf = cumulative_trapezoid(slices, grid, initial=0)
u = (np.arange(200) + 0.5) / 200      # fractions along the block edges
t1 = np.interp(u, cdf / cdf[-1], grid)
t2 = np.empty((200, 200))
for i, x in enumerate(t1):
    c = cumulative_trapezoid(chord(x, grid), grid, initial=0)
    t2[i] = np.interp(u, c / c[-1], grid)
line = chord(t1[:, None], t2)         # image length of a vertical line
jac = np.gradient(t1, u)[:, None] * np.gradient(t2, u, axis=1) * line
inside = jac[20:-20, 20:-20]
assert np.max(np.abs(inside / w - 1)) < 0.03   # finite-difference kinks
width_y = 2 * np.minimum(g100, s - np.abs(t1))
for a, b, c in ((1, 1, 0.6), (2, 1, 0.5), (1, 1, 2), (1, 1.5, 0.9)):
    flux = b * c * 2 * g100 + a * c * width_y.mean() + a * b * line.mean()
    e_block = g100 * (a * b + 2 * a * c + 2 * b * c) + delta * a * b
    bound = 3 * w**(1 / 3) * (a * b * c)**(2 / 3)
    assert bound < flux < e_block
    if (a, b, c) == (1, 1, 0.6):
        chain = (bound, flux, e_block)


# ---------------- isotropic limit: Young's law ----------------
def cap(theta, dlt):
    """Spherical cap, unit radius, unit surface energy."""
    c = math.cos(theta)
    e = 2 * math.pi * (1 - c) + dlt * math.pi * (1 - c * c)
    return e / (math.pi * (2 - 3 * c + c**3) / 3)**(2 / 3)


for dlt in (-0.6, 0.25, 0.7):
    best = minimize_scalar(cap, args=(dlt,), bounds=(0.05, 3.1),
                           method="bounded", options=dict(xatol=1e-9))
    assert abs(math.cos(best.x) + dlt) < 1e-5

# ---------------- wetting: unit volume spread over side L ----------------
spread = [(g100 - 1.35) * L**2 + 4 * g100 / L for L in (10., 100., 1000.)]
assert spread[2] < spread[1] < spread[0] < 0

# ---------------- nucleation barrier and capillary slope ----------------
drive = 2.0
barriers = []
for shape_volume in (w, w0):
    peak = minimize_scalar(
        lambda r: -(3 * shape_volume**(1 / 3) * r**2 - drive * r**3),
        bounds=(0, 5), method="bounded", options=dict(xatol=1e-10))
    barriers.append(-peak.fun)
    assert abs(barriers[-1] / (4 * shape_volume / drive**2) - 1) < 1e-7
assert abs(barriers[0] / barriers[1] - w / w0) < 1e-7
lam = (vol / w)**(1 / 3)
e_up, v_up, _ = energy(cut * lam * 1.001, free, delta)
e_dn, v_dn, _ = energy(cut * lam * 0.999, free, delta)
assert abs((e_up - e_dn) / (v_up - v_dn) / (2 / lam) - 1) < 1e-5


# ---------------- sizes of the real crystal ----------------
def real(gammas, dlt, rot=np.eye(3)):
    """Height (nm), width along x (nm), energy (eV) at the chosen volume."""
    fr, ct, _, _ = shapes(gammas, dlt, rot)
    e, v, _ = energy(ct, fr, dlt)
    k = (vol / v)**(1 / 3)
    return k * np.ptp(ct[:, 2]), k * np.ptp(ct[:, 0]), e * k**2 * EV_NM2


height, width, e_real = real(gam, delta)
assert abs(height / width - (g100 + delta) / (2 * g100)) < 1e-9
e_free = 3 * w0**(1 / 3) * vol**(2 / 3) * EV_NM2
a_si = sc.value("lattice parameter of silicon") * 1e9
atom_vol = a_si**3 / 8
pressure = 2 / lam                    # (J/m2)/nm = GPa
mu_cap = pressure * atom_vol * EV_NM2

# ---------------- neglected effects ----------------
more = {**gam, (1, 1, 0): 1.4, (1, 1, 3): 1.35}
h_more, wd_more, e_more = real(more, delta)
h_lo, h_hi = real(gam, delta - 0.1)[0], real(gam, delta + 0.1)[0]
up = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
up /= np.linalg.norm(up, axis=1)[:, None]
h_111, _, e_111 = real(gam, delta, up)

active = np.abs(cut @ planes.T - dists) < 1e-8
edge = sum(np.linalg.norm(cut[i] - cut[j])
           for i, j in itertools.combinations(range(len(cut)), 2)
           if (active[i] & active[j]).sum() >= 2) * lam
tau = 0.5                             # eV/nm, trial edge energy
strain, biaxial = 3e-6 * 600, 180.0   # mismatch x cooling; GPa
e_strain = biaxial * strain**2 * vol * EV_NM2
bulk_modulus = 98.0                   # GPa

# hydrogen: ideal H2 gas and independent surface sites
kT = sc.k * T / sc.e
m_h2 = 2 * (sc.m_p + sc.m_e)
wave = sc.h / math.sqrt(2 * math.pi * m_h2 * sc.k * T)
box = 20e-9
levels = np.arange(1, 5000)
z_box = np.exp(-sc.h**2 * levels**2 / (8 * m_h2 * box**2 * sc.k * T)).sum()
assert abs(z_box * wave / box - 1) < 2e-3      # wall correction: wave/(2 box)
rot_const = 7.5e-3                    # eV, rough
q_rot = sum((0.75 if j % 2 else 0.25) * (2 * j + 1)
            * math.exp(-rot_const * j * (j + 1) / kT) for j in range(60))
pressure_h2 = p_torr * sc.torr
mu_h = -0.5 * kT * math.log(sc.k * T / (pressure_h2 * wave**3) * q_rot)
bind = 1.0                            # eV per H, relative to half an H2
boltz = math.exp((mu_h + bind) / kT)
coverage = boltz / (1 + boltz)
site_gain = kT * math.log(1 + boltz)
states = list(itertools.product((0, 1), repeat=8))
weights = np.array([boltz**sum(st) for st in states])
assert abs(kT * math.log(weights.sum()) / 8 - site_gain) < 1e-12
occupied = np.array([sum(st) for st in states])
assert abs((weights @ occupied) / weights.sum() / 8 - coverage) < 1e-12
sites111 = 4 / (math.sqrt(3) * a_si**2)
sites100 = 2 / a_si**2
g111_h = g111 - sites111 * site_gain / EV_NM2
g100_h = g100 - sites100 * site_gain / EV_NM2
h_h, wd_h, e_h = real({(1, 0, 0): g100_h, (1, 1, 1): g111_h}, delta)

# ---------------- output ----------------
print(f"gamma111, gamma100: {g111:.2f}, {g100:.2f} J/m2")
print(f"interface, bare substrate: {g_int:.2f}, {g_sub:.2f} J/m2")
print(f"delta: {delta:.2f} J/m2")
print(f"work of adhesion, (001) face: {g100 - delta:.2f} J/m2")
print(f"crystal volume: {vol:.0f} nm3")
print(f"silicon atoms in it: {vol / atom_vol:.0f}")
print(f"s = sqrt(3)*gamma111: {s:.4f} J/m2")
print(f"free Wulff volume w0: {w0:.4f} (J/m2)^3")
print(f"cut Wulff volume w: {w:.4f} (J/m2)^3")
print(f"barrier ratio w/w0: {w / w0:.4f}")
print(f"scale lam: {lam:.4f} nm per J/m2")
print(f"centre to (100) facets: {lam * g100:.3f} nm")
print(f"centre to (111) facets: {lam * g111:.3f} nm")
print(f"centre to substrate: {lam * delta:.3f} nm")
print(f"height, width: {height:.3f}, {width:.3f} nm")
print(f"height/width: {height / width:.4f}")
print(f"contact area: {a_cut * lam**2:.2f} nm2")
print(f"E supported: {e_real:.1f} eV = {e_real * sc.e:.3e} J")
print(f"E free crystal: {e_free:.1f} eV")
print(f"search, distances/height: {np.round(found, 4)}")
print(f"predicted, same ratios: {np.round(predicted, 4)}")
print(f"search, delta={d_neg} J/m2: {np.round(found_neg, 4)}")
print(f"predicted, same ratios: {np.round(pred_neg, 4)}")
for dlt, r in worst.items():
    print(f"least E/bound, random, delta={dlt:.1f} J/m2: {r:.5f}")
print("block 1 x 1 x 0.6 (lengths in nm), energies in nm2 J/m2:")
print(f"  bound, map flux, E: {chain[0]:.4f}, {chain[1]:.4f}, {chain[2]:.4f}")
print(f"capillary pressure 2/lam: {pressure:.3f} GPa")
print(f"capillary potential per atom: {mu_cap:.4f} eV")
print(f"bulk volume strain from it: {100 * pressure / bulk_modulus:.2f} %")
print(f"with {{110}} 1.40, {{113}} 1.35 J/m2: height {h_more:.3f} nm")
print(f"  width {wd_more:.3f} nm, E {e_more:.1f} eV")
print(f"height, delta -/+ 0.1 J/m2: {h_lo:.3f}, {h_hi:.3f} nm")
print(f"[111] up, same delta: height {h_111:.3f} nm, E {e_111:.1f} eV")
print(f"edge length: {edge:.1f} nm; at {tau} eV/nm: {edge * tau:.1f} eV")
print(f"cooling strain {100 * strain:.2f} %: at most {e_strain:.2f} eV")
print(f"T, H2 pressure: {T:.0f} K, {p_torr} Torr; kT {kT:.4f} eV")
print(f"H potential (half H2): {mu_h:.3f} eV; binding {bind:.1f} eV")
print(f"H coverage: {coverage:.3f}; gain per site {site_gain:.4f} eV")
print(f"sites (111), (100): {sites111:.2f}, {sites100:.2f} per nm2")
print(f"gamma111, gamma100 with H: {g111_h:.3f}, {g100_h:.3f} J/m2")
print(f"with H: height {h_h:.3f}, width {wd_h:.3f} nm, E {e_h:.1f} eV")
print("all assertions hold")
```

Printed output:

```
gamma111, gamma100: 1.20, 1.30 J/m2
interface, bare substrate: 0.80, 0.50 J/m2
delta: 0.30 J/m2
work of adhesion, (001) face: 1.00 J/m2
crystal volume: 500 nm3
silicon atoms in it: 24970
s = sqrt(3)*gamma111: 2.0785 J/m2
free Wulff volume w0: 10.0849 (J/m2)^3
cut Wulff volume w: 6.7954 (J/m2)^3
barrier ratio w/w0: 0.6738
scale lam: 4.1904 nm per J/m2
centre to (100) facets: 5.447 nm
centre to (111) facets: 5.028 nm
centre to substrate: 1.257 nm
height, width: 6.705, 10.895 nm
height/width: 0.6154
contact area: 95.00 nm2
E supported: 2234.2 eV = 3.580e-16 J
E free crystal: 2548.5 eV
search, distances/height: [0.8125 0.8583 0.6417]
predicted, same ratios: [0.8125 0.8583 0.6417]
search, delta=-0.4 J/m2: [1.4444 1.0767]
predicted, same ratios: [1.4444 1.0767]
least E/bound, random, delta=-0.4 J/m2: 1.01155
least E/bound, random, delta=0.3 J/m2: 1.00653
least E/bound, random, delta=1.5 J/m2: 1.01822
block 1 x 1 x 0.6 (lengths in nm), energies in nm2 J/m2:
  bound, map flux, E: 4.0423, 4.3110, 4.7200
capillary pressure 2/lam: 0.477 GPa
capillary potential per atom: 0.0597 eV
bulk volume strain from it: 0.49 %
with {110} 1.40, {113} 1.35 J/m2: height 6.754 nm
  width 10.975 nm, E 2218.0 eV
height, delta -/+ 0.1 J/m2: 6.467, 6.949 nm
[111] up, same delta: height 6.311 nm, E 2225.3 eV
edge length: 129.8 nm; at 0.5 eV/nm: 64.9 eV
cooling strain 0.18 %: at most 1.82 eV
T, H2 pressure: 900 K, 0.5 Torr; kT 0.0776 eV
H potential (half H2): -0.907 eV; binding 1.0 eV
H coverage: 0.768; gain per site 0.1133 eV
sites (111), (100): 7.83, 6.78 per nm2
gamma111, gamma100 with H: 1.058, 1.177 J/m2
with H: height 6.890, width 10.981 nm, E 2006.9 eV
all assertions hold
```
